An Electronic Gap in Fourfold Networks without Long-Range Order, part 1

(Sections cited here and not found follow in the second part.)

Part one: the gap and its filling

A periodic cell of 216 atoms bonded as in diamond has an electronic gap of 3.00 eV in the model treated here. When its bonds are rearranged until the {111} diffraction intensity has dropped from 0.500 to 0.008 of its largest possible value, the same model with the same two coupling energies has a gap of about 4.6 eV. The order of the lattice has gone from the cell and the gap has not. A gap derived from Bloch waves on a lattice would leave this unexplained, so the explanation has to rest on something that both arrangements share. One such property is that every atom has four bonds.

The model is the Weaire-Thorpe Hamiltonian. Each of N atoms carries four orbitals, called hybrids, one for each of its bonds. All 4N hybrids are taken as orthonormal, and each has the same energy, which is set to zero. An electron can pass between two hybrids of one atom, with coupling V₁, or between the two hybrids that form one bond, with coupling V₂. Both couplings are real and not zero. Let |i,a⟩ be hybrid a of atom i, with a running from 1 to 4. Let h stand for any hybrid, and h̄ for the hybrid at the other end of its bond. Then

H = V₁ Σ_i Σ_(a≠b) |i,a⟩⟨i,b| + V₂ Σ_h |h̄⟩⟨h|.

The last sum runs over all 4N hybrids, so a bond between h and h̄ appears twice, once as |h̄⟩⟨h| and once as |h⟩⟨h̄|. This makes H Hermitian. Each level holds two electrons of opposite spin, and the repulsion between electrons enters no further than through the values of V₁ and V₂. The Hamiltonian contains no positions. It knows which atoms are bonded and nothing about distances or angles, a limitation that becomes important in the second half.

The two couplings have simple meanings. On an isolated atom the first term is V₁ times a 4 × 4 matrix with zeros on the diagonal and ones elsewhere. The sum of the four hybrids, which has the character of an s orbital, is an eigenvector with energy 3V₁, because each hybrid receives the amplitudes of three others. Any combination whose four amplitudes add to zero has energy −V₁, because the three other amplitudes then add to minus the one considered. There are three such combinations, and they have the character of p orbitals. Hence

E_p − E_s = −V₁ − 3V₁ = −4V₁,

and V₁ is negative when s lies below p. On an isolated bond the second term gives the energies V₂ for the even combination and −V₂ for the odd one. With V₂ negative, the even combination is bonding.

The two terms compete. The bond term separates bonding from antibonding states, while the atomic term separates s from p. A gap between bonding and antibonding states should survive if the bond term is strong enough, and the question is how strong it must be when nothing is known about the network except that it is fourfold.

The statement to be proved has two parts. First, for every closed fourfold network, meaning one in which every hybrid has a partner, each eigenvalue E of H obeys

|E − V₁| ≥ | |V₂| − 2|V₁| |.

Secondly, if |V₂| > 2|V₁|, there are 2N levels below the forbidden window. Four electrons per atom, two to a level, fill these levels and leave the rest empty. The gap at this filling is then at least 2(|V₂| − 2|V₁|). The comparison is between magnitudes, so the signs of the couplings don't matter.

For the proof, write the symmetric state of atom i as

|s_i⟩ = ½ Σ_a |i,a⟩,

which has unit norm since four amplitudes of ½ give 4 × ¼ = 1. Let P = Σ_i |s_i⟩⟨s_i| be the projector on all these states. The product |s_i⟩⟨s_i| is one quarter of the full double sum over a and b, so

Σ_(a≠b) |i,a⟩⟨i,b| = 4|s_i⟩⟨s_i| − Σ_a |i,a⟩⟨i,a|.

The subtraction removes the terms with a = b. Summed over atoms, the removed terms make up the identity. Let B be the operator that exchanges the two hybrids of every bond, B|h⟩ = |h̄⟩. The Hamiltonian becomes

H = V₁(4P − 1) + V₂B.

Now subtract V₁ from both sides. Since 4P − 2 = 2(2P − 1),

H − V₁ = 2V₁R + V₂B,  with R = 2P − 1.

The operator R leaves the s part of a state unchanged and reverses the sign of its p part. Because P² = P,

R² = 4P² − 4P + 1 = 1.

Two exchanges of the ends of each bond restore the original state, so B² = 1 as well. Both operators are Hermitian. For any state ψ it follows that

‖Rψ‖² = ⟨ψ|R²|ψ⟩ = ‖ψ‖²,

and likewise ‖Bψ‖ = ‖ψ‖. Neither operator changes the length of a vector. The vector (H − V₁)ψ is therefore the sum of one vector of length 2|V₁|‖ψ‖ and another of length |V₂|‖ψ‖. The sum of two vectors can't be shorter than the difference of their lengths:

‖(H − V₁)ψ‖ ≥ | |V₂| − 2|V₁| | ‖ψ‖.

If ψ is an eigenvector with eigenvalue E, the left side is |E − V₁|‖ψ‖, and division by ‖ψ‖ gives the inequality. No wave vector, ring size or translation has entered. Fourfold bonding entered twice: four hybrids per atom gave the factor 4 in 4P − 1, and the pairing of every hybrid gave B² = 1.

The inequality becomes an equality when the two vectors are antiparallel, which happens for a state that is an eigenvector of both R and B with suitable signs. Take V₁ and V₂ negative, as for an atom with s below p and ordinary bonds. One such state is pure p on every atom and bonding on every bond, so R = −1 and B = 1. Its energy is

E = V₁ − 2V₁ + V₂ = −V₁ + V₂ = |V₁| − |V₂|.

The other is pure s on every atom and antibonding on every bond, so R = 1 and B = −1:

E = V₁ + 2V₁ − V₂ = 3V₁ − V₂ = |V₂| − 3|V₁|.

The second energy minus the first is 2|V₂| − 4|V₁|. These two kinds of state are the edges of the window above the threshold. They meet when |V₂| = 2|V₁|. This gives the factor of two its meaning: at that point the cost of making an s state antibonding no longer exceeds the atomic energy gained by going from p to s. Whether a given network possesses both states depends on its rings, and the second half settles that.

An empty window is not yet a gap that matters for electrons. It must also lie at the right filling. To count the levels beneath it, replace V₁ in the expression for H − V₁ by tV₁ and let t fall from 1 to 0. Define

K(t) = 2tV₁R + V₂B.

The argument just given shows that every eigenvalue of K(t) has magnitude at least |V₂| − 2t|V₁|. If |V₂| > 2|V₁|, this bound stays positive for all t between 0 and 1. The eigenvalues of a finite Hermitian matrix move continuously with t, so none can pass through zero, and the number of negative eigenvalues is the same at both ends. At t = 0 the operator is V₂B. Its eigenvalues are V₂ and −V₂, one of each for every bond. A network of N atoms with four half-bonds each has 4N/2 = 2N bonds, so 2N eigenvalues are negative. Therefore 2N levels of H lie below V₁, and the filling is as stated.

Below the threshold the window exists again, but its meaning has changed. If |V₂| < 2|V₁|, keep the first term and reduce V₂ to zero instead. The bound 2|V₁| − t|V₂| stays positive, and the count is that of 2V₁R. The operator R has N eigenvalues equal to 1, one s state per atom, and 3N equal to −1. For V₁ < 0 there are then N levels below the window, and for V₁ > 0 there are 3N. The window now separates s-like from p-like levels. Four electrons per atom would have to fill 2N levels, so they don't stop at this window. The inequality by itself therefore says nothing in favour of an insulator below the threshold.

The proof extends to an infinite network. H remains bounded, since R and B have norm one. For a self-adjoint operator, each point E of the spectrum has normalized states for which ‖(H − E)ψ‖ is as small as desired, even when there is no normalizable eigenvector. For such a state, ‖(H − V₁)ψ‖ differs from |E − V₁| by as little as desired, and the inequality again keeps E out of the window. Levels must be counted per atom. Cut out a large region and join the hybrids severed at its surface to one another in pairs. Their number is even, because it is four times the number of atoms minus twice the number of uncut bonds. The closed network so made has two levels per atom below the window. Rejoining the surface alters the count by no more than a multiple of the number of severed bonds. If the surface becomes a vanishing fraction of the region as the region grows, the infinite network also has two levels per atom below the window. No long-range order is needed for any part of this.

The argument also tolerates bonds of unequal strength. Let bond b have coupling V₂,b. The bond term then multiplies the two amplitudes of each bond by V₂,b and exchanges them, so it cannot shorten a vector by more than the factor min|V₂,b|. Thus

|E − V₁| ≥ min|V₂,b| − 2|V₁|

whenever the right side is positive. Each bond still supplies one negative and one positive eigenvalue when V₁ is reduced to zero, so the filling is unchanged. The weakest bond controls the guarantee, although a single weak bond need not close the gap.

For numbers, take V₁ = −2.5 eV and V₂ = −6.5 eV. These are round values in the regime of silicon and not a fit. Then

|V₂| − 2|V₁| = 6.5 − 5.0 = 1.5 eV,

and the guaranteed gap is 3.0 eV, or 0.22 Ry. The window runs from −2.5 − 1.5 = −4.0 eV to −2.5 + 1.5 = −1.0 eV. If the coupling of a bond varies as the inverse square of its length d, a rough rule adopted here, and d₀ = 0.235 nm is the ideal length, the guarantee ends when

6.5 (d₀/d)² = 5.0,  d/d₀ = √1.3 = 1.14,  d = 0.268 nm.

A stretch of 14 % in one bond is therefore enough to remove the guarantee.

The disordered network of the opening was made from a diamond cell with an edge of 1.63 nm, repeated periodically. In a bond switch, four atoms joined in a chain A-B-C-D are rejoined as A-C-B-D: the bonds AB and CD are replaced by AC and BD. Every atom keeps four bonds. After each switch the positions were relaxed at fixed cell size by up to 20 steps of a quasi-Newton minimization of the Keating elastic energy. With lengths in units of d₀ and energy in units of αd₀², where α is the stretching constant, this energy is

U = (3/16) Σ_bonds (r² − 1)² + (3/8)(0.285) Σ_pairs (r_a·r_b + 1/3)².

The second sum runs over pairs of bond vectors r_a and r_b that leave the same atom. There is no repulsion between atoms that are not bonded.

The first 120 random switches were all accepted and gave the network called damaged here. Then 600 further switches were tried. One was kept if it lowered U, or if it raised U by less than −0.01 ln x, with x a random number between 0 and 1. Of these, 95 were kept, and the result is called annealed. A last relaxation of up to 200 steps followed each stage. These are recipes for making networks, not simulations of an ion cascade or of a furnace.

The diffraction intensity is |Σ_j exp(iq·r_j)|²/N², averaged over the four {111} directions. Diamond gives 0.5 and not 1, because its two interpenetrating sublattices scatter a quarter of a cycle out of phase, and |1 + i|²/4 = ½. Atoms placed at random would give about 1/N = 0.005. The damaged network gives 0.043 and the annealed one 0.008. The annealed cell has thus lost nearly all of its long-range diamond order, although the cell itself is still repeated. That repetition is a convenience of the calculation, and the proof makes no use of it. The levels quoted below for the disordered cells are those at zero wave vector of the cell, that is, of the closed 216-atom network. Other wave vectors of the repeated cell lower the gap of the annealed network from 4.62 to about 4.58 eV.

Part two: rings, broken bonds and strain

The symbols carried over are these. N atoms have four hybrids each, V₁ couples hybrids of one atom, and V₂ couples the two hybrids of a bond. P projects on the s states |s_i⟩, and B exchanges the ends of each bond. The Hamiltonian is H = V₁(4P − 1) + V₂B. No level lies closer to V₁ than ||V₂| − 2|V₁||, and for |V₂| > 2|V₁| there are 2N levels below this window. From here on V₁ and V₂ are both negative, the network is finite and connected, and

δ = |V₂| − 2|V₁|.

The example has V₁ = −2.5 eV, V₂ = −6.5 eV and δ = 1.5 eV.

The bound gives 3.0 eV, but the annealed network has a gap of 4.62 eV. To find where the excess comes from, the spectrum can be related to the pattern of bonds. Write the eigenvalue equation as

(E + V₁ − V₂B)ψ = 4V₁Pψ

and multiply from the left by E + V₁ + V₂B. Since B² = 1, the left side becomes a number times ψ:

that number is (E + V₁)² − V₂², and the next part starts from the resulting equation to relate the gap to the network's rings, before turning to broken bonds, strain and π coupling. This part has shown that every closed fourfold network with |V₂| > 2|V₁| has a gap of at least 2(|V₂| − 2|V₁|) at four electrons per atom, with or without long-range order.
